**Interstitial shares at the two interfaces of a silicon film**

A band at distance $a$ from the surface and $b$ from the buried oxide sends the fraction $a/(a+b)$ of its interstitials to the oxide when both interfaces absorb perfectly. For $a=30$ nm and $b=10$ nm this is 75 percent. The program asserts this share against a finite-volume solution and, within four standard errors, against a random walk, which gives 75.3 percent with a standard error of 0.3 percent. For a wide, uneven band with repeated capture, it asserts that the final share equals the initial mean depth divided by the film thickness; both are 74.06 percent. For a sudden release, it asserts the mean residence time of 0.75 ms, the equal division of the late flux and the final total of 75 percent. It also asserts the formulas for imperfect interfaces, unfilled traps and drift against finite-volume solutions. Among the steady cases worked here, a perfect surface with an oxide absorption length of 10 nm changes the share most, to 60 percent.

## Numerical check

```python
# Result under test: interstitials emitted at depth a in a film of thickness
# L = a + b, with perfectly absorbing faces, end at the oxide with share a/L.
# a: band to surface, b: band to oxide, D: interstitial diffusivity.
# Concentrations are excesses over equilibrium. Lengths are in nm, times in s.
# An absorption length lam means outward flux = D * concentration / lam.
import numpy as np
from scipy.constants import Boltzmann, elementary_charge, zero_Celsius
from scipy.integrate import simpson
from scipy.linalg import expm

a, b = 30.0, 10.0
L = a + b
D_cm = 2e-9                    # cm2/s, rough model value
D = D_cm * 1e14                # nm2/s
dose = 5e13                    # cm^-2
dissolution_time = 500.0       # s
temperature_C = 800.0
share = a / L
PERFECT = 1e-9                 # nm, numerically negligible absorption length


def steady_film(lam_s=PERFECT, lam_o=PERFECT, loss_length=np.inf, pull=0.0):
    """Finite volumes for unit emission; returns both fluxes and D*C."""
    cells = 400
    h = L / cells
    matrix = np.zeros((cells + 1, cells + 1))
    forward, backward = 1 / h + pull / 2, 1 / h - pull / 2
    for i in range(cells):
        matrix[i, i] += forward
        matrix[i, i + 1] -= backward
        matrix[i + 1, i] -= forward
        matrix[i + 1, i + 1] += backward
    volumes = np.full(cells + 1, h)
    volumes[[0, -1]] = h / 2
    matrix += np.diag(volumes / loss_length**2)
    matrix[0, 0] += 1 / lam_s
    matrix[-1, -1] += 1 / lam_o
    source = np.zeros(cells + 1)
    source[round(a / h)] = 1.0
    profile = np.linalg.solve(matrix, source)
    return profile[0] / lam_s, profile[-1] / lam_o, profile, h


# Steady emission: fluxes, peak and area of the profile
to_surface, to_oxide, profile, h = steady_film()
area = h * (profile.sum() - (profile[0] + profile[-1]) / 2)
assert abs(to_oxide - share) < 1e-6
assert abs(to_surface - b / L) < 1e-6
assert abs(profile.max() - a * b / L) < 1e-5
assert abs(area - a * b / 2) < 1e-3

# Random walk with 1 nm steps, followed until every walker is absorbed
rng = np.random.default_rng(7)
walkers = 20000
position = np.full(walkers, int(a))
oxide_count = 0
while position.size:
    position = position + 2 * rng.integers(0, 2, position.size) - 1
    oxide_count += np.count_nonzero(position == int(L))
    position = position[(position > 0) & (position < int(L))]
walk_share = oxide_count / walkers
walk_error = np.sqrt(walk_share * (1 - walk_share) / walkers)
assert abs(walk_share - share) < 4 * walk_error

# Time-dependent film: mobile atoms, stored atoms, absorbed atoms, emissions
nodes = 79
step = L / (nodes + 1)
depth = step * np.arange(1, nodes + 1)
hop = D / step**2
SURFACE, OXIDE, EMISSIONS = 2 * nodes, 2 * nodes + 1, 2 * nodes + 2


def generator(release, capture):
    rates = np.zeros((2 * nodes + 3, 2 * nodes + 3))
    for i in range(nodes):
        rates[i, i] -= 2 * hop + capture[i]
        rates[i - 1 if i > 0 else SURFACE, i] += hop
        rates[i + 1 if i < nodes - 1 else OXIDE, i] += hop
        rates[nodes + i, i] += capture[i]
        rates[nodes + i, nodes + i] -= release
        rates[i, nodes + i] += release
        rates[EMISSIONS, nodes + i] += release
    return rates


# Wide, uneven band with recapture: only the initial centroid should matter
film_time = L**2 / D
in_band = (depth >= 22) & (depth <= 34)
content = np.where(in_band, depth - 20, 0.0)
content /= content.sum()
centroid = content @ depth
start = np.zeros(2 * nodes + 3)
start[nodes:2 * nodes] = content
band_rates = generator(5 / film_time, 50 / film_time * in_band)
final = expm(band_rates * 60 * film_time) @ start
assert abs(final[SURFACE] + final[OXIDE] - 1) < 1e-6
assert abs(final[OXIDE] - centroid / L) < 1e-6
assert final[EMISSIONS] > 1.5   # recapture really took place

# Sudden burst at the band: arrival shares and mean residence time
dt = 2e-5
propagator = expm(generator(0.0, np.zeros(nodes)) * dt)
state = np.zeros(2 * nodes + 3)
state[np.argmin(abs(depth - a))] = 1.0
history = [state]
for _ in range(600):
    state = propagator @ state
    history.append(state)
history = np.array(history)
residence_numeric = simpson(history[:, :nodes].sum(axis=1), dx=dt)
residence = a * b / (2 * D)
assert abs(residence_numeric / residence - 1) < 1e-4


def arrival_share(time):
    now = history[round(time / dt)]
    return now[nodes - 1] / (now[0] + now[nodes - 1])


assert arrival_share(1e-4) > 0.99
assert abs(arrival_share(5e-3) - 0.5) < 1e-5
assert abs(history[-1, OXIDE] - share) < 1e-5

# Imperfect absorption at the two interfaces
interface_cases = [(1.0, 1.0), (5.0, 5.0), (10.0, 10.0), (0.0, 10.0)]
interface_shares = []
for lam_s, lam_o in interface_cases:
    formula = (a + lam_s) / (L + lam_s + lam_o)
    numeric = steady_film(max(lam_s, PERFECT), lam_o)[1]
    assert abs(formula - numeric) < 1e-6
    interface_shares.append(formula)

# Permanent traps that never fill, and the capacity that limits them
trap_density_cm = 1e16
capture_radius = 0.5
loss_length = 1 / np.sqrt(4 * np.pi * capture_radius * trap_density_cm * 1e-21)
trap_oxide = np.sinh(a / loss_length) / np.sinh(L / loss_length)
trap_surface = np.sinh(b / loss_length) / np.sinh(L / loss_length)
numeric = steady_film(loss_length=loss_length)
assert abs(numeric[0] - trap_surface) < 1e-6
assert abs(numeric[1] - trap_oxide) < 1e-6
trap_capacity = trap_density_cm * L * 1e-7

# Drift of singly charged interstitials
voltage = 0.010
thermal_voltage = Boltzmann * (temperature_C + zero_Celsius) / elementary_charge
drift_shares = []
for sign in (1, -1):
    u = sign * voltage / thermal_voltage
    formula = (1 - np.exp(-u * a / L)) / (1 - np.exp(-u))
    assert abs(formula - steady_film(pull=u / L)[1]) < 1e-6
    drift_shares.append(formula)

emission = dose / dissolution_time
peak = emission * (a * b / L * 1e-7) / D_cm
print(f"band to surface a: {a:.0f} nm")
print(f"band to oxide b: {b:.0f} nm")
print(f"film thickness L: {L:.0f} nm")
print(f"anneal temperature: {temperature_C:.0f} C")
print(f"diffusivity D: {D_cm:.1e} cm2/s")
print(f"stored dose: {dose:.2e} cm^-2")
print(f"dissolution time: {dissolution_time:.0f} s")
print(f"share to oxide, formula: {100 * share:.2f} %")
print(f"share to oxide, steady numerical: {100 * to_oxide:.2f} %")
print(f"share to surface, steady numerical: {100 * to_surface:.2f} %")
print(f"random walkers: {walkers}")
print(f"share to oxide, random walk: {100 * walk_share:.2f} %")
print(f"random-walk standard error: {100 * walk_error:.2f} %")
print(f"initial emission G: {emission:.2e} cm^-2 s^-1")
print(f"initial flux to oxide: {emission * share:.2e} cm^-2 s^-1")
print(f"initial flux to surface: {emission * b / L:.2e} cm^-2 s^-1")
print(f"initial peak excess concentration: {peak:.2e} cm^-3")
print(f"total dose to oxide: {dose * share:.2e} cm^-2")
print(f"total dose to surface: {dose * b / L:.2e} cm^-2")
print(f"mean residence time, formula: {1e3 * residence:.3f} ms")
print(f"mean residence time, numerical: {1e3 * residence_numeric:.3f} ms")
print(f"residence/dissolution time: {residence / dissolution_time:.1e}")
print(f"wide band, first depth: {depth[in_band][0]:.1f} nm")
print(f"wide band, last depth: {depth[in_band][-1]:.1f} nm")
print(f"wide band, centroid: {centroid:.3f} nm")
print(f"wide band, centroid/L: {100 * centroid / L:.3f} %")
print(f"wide band, numerical oxide share: {100 * final[OXIDE]:.3f} %")
print(f"wide band, emissions per atom: {final[EMISSIONS]:.2f}")
for time in (1e-4, 5e-4, 1e-3, 5e-3):
    print(f"burst, oxide share of flux at {1e3 * time:.1f} ms: "
          f"{100 * arrival_share(time):.2f} %")
print(f"burst, final total oxide share: {100 * history[-1, OXIDE]:.2f} %")
for (lam_s, lam_o), value in zip(interface_cases, interface_shares):
    print(f"absorption lengths surface {lam_s:.0f} nm, oxide {lam_o:.0f} nm: "
          f"oxide share {100 * value:.2f} %")
print(f"trap density: {trap_density_cm:.1e} cm^-3")
print(f"trap capture radius: {capture_radius:.1f} nm")
print(f"trap loss length: {loss_length:.1f} nm")
print(f"unfilled traps, oxide share: {100 * trap_oxide:.2f} %")
print(f"unfilled traps, surface share: {100 * trap_surface:.2f} %")
print(f"unfilled traps, lost share: {100 * (1 - trap_oxide - trap_surface):.2f} %")
print(f"trap capacity, one atom each: {trap_capacity:.1e} cm^-2")
print(f"trap capacity/stored dose: {100 * trap_capacity / dose:.3f} %")
print(f"thermal voltage: {1e3 * thermal_voltage:.2f} mV")
print(f"potential drop across film: {1e3 * voltage:.0f} mV")
print(f"drift toward oxide, oxide share: {100 * drift_shares[0]:.2f} %")
print(f"drift toward surface, oxide share: {100 * drift_shares[1]:.2f} %")
print(f"share change per 1 nm of band depth: {100 / L:.2f} percentage points")
print("checks complete")
```

Printed output:

```
band to surface a: 30 nm
band to oxide b: 10 nm
film thickness L: 40 nm
anneal temperature: 800 C
diffusivity D: 2.0e-09 cm2/s
stored dose: 5.00e+13 cm^-2
dissolution time: 500 s
share to oxide, formula: 75.00 %
share to oxide, steady numerical: 75.00 %
share to surface, steady numerical: 25.00 %
random walkers: 20000
share to oxide, random walk: 75.31 %
random-walk standard error: 0.30 %
initial emission G: 1.00e+11 cm^-2 s^-1
initial flux to oxide: 7.50e+10 cm^-2 s^-1
initial flux to surface: 2.50e+10 cm^-2 s^-1
initial peak excess concentration: 3.75e+13 cm^-3
total dose to oxide: 3.75e+13 cm^-2
total dose to surface: 1.25e+13 cm^-2
mean residence time, formula: 0.750 ms
mean residence time, numerical: 0.750 ms
residence/dissolution time: 1.5e-06
wide band, first depth: 22.0 nm
wide band, last depth: 34.0 nm
wide band, centroid: 29.625 nm
wide band, centroid/L: 74.062 %
wide band, numerical oxide share: 74.062 %
wide band, emissions per atom: 3.34
burst, oxide share of flux at 0.1 ms: 99.99 %
burst, oxide share of flux at 0.5 ms: 71.76 %
burst, oxide share of flux at 1.0 ms: 53.50 %
burst, oxide share of flux at 5.0 ms: 50.00 %
burst, final total oxide share: 75.00 %
absorption lengths surface 1 nm, oxide 1 nm: oxide share 73.81 %
absorption lengths surface 5 nm, oxide 5 nm: oxide share 70.00 %
absorption lengths surface 10 nm, oxide 10 nm: oxide share 66.67 %
absorption lengths surface 0 nm, oxide 10 nm: oxide share 60.00 %
trap density: 1.0e+16 cm^-3
trap capture radius: 0.5 nm
trap loss length: 126.2 nm
unfilled traps, oxide share: 74.46 %
unfilled traps, surface share: 24.61 %
unfilled traps, lost share: 0.93 %
trap capacity, one atom each: 4.0e+10 cm^-2
trap capacity/stored dose: 0.080 %
thermal voltage: 92.48 mV
potential drop across film: 10 mV
drift toward oxide, oxide share: 76.00 %
drift toward surface, oxide share: 73.98 %
share change per 1 nm of band depth: 2.50 percentage points
checks complete
```
